\section*{O-points, O-lines and the invariant-line condition}

Two crystals that share an origin fit together well at some points and badly at others. This guide finds the points of good fit, shows when O-lines take their place, and derives the rotation at which this happens. At each \textbf{Predict}, stop and write down your answer before reading on.

\subsection*{1. Premises and conventions}

Crystal 1 is the matrix and crystal 2 is the lath. Both are treated as unrelaxed lattices extended through all space, with a common lattice point at the origin. Vectors are columns in one fixed Cartesian frame $\mathbf e_1,\mathbf e_2,\mathbf e_3$.

The columns of the matrix $S$ are primitive vectors of crystal 1, so its cell volume is $V=|\det S|$. An invertible linear map $A$ carries crystal 1 into crystal 2: a point $\mathbf x_1$ of crystal 1 becomes $\mathbf x_2=A\mathbf x_1$. The primitive vectors of crystal 2 are therefore the columns of $AS$.

An \emph{O-point} is a position with the same internal cell coordinates in both crystals. Whole cells do not count: coordinates that differ by integers describe the same place within a cell.

\subsection*{2. The O-lattice equation}

Take a position $\mathbf x$. Its coordinates are $S^{-1}\mathbf x$ in crystal 1 and $(AS)^{-1}\mathbf x=S^{-1}A^{-1}\mathbf x$ in crystal 2.

\textbf{Predict.} What must be true of the difference between these two columns at an O-point?

It must be a column of integers, which we call $\mathbf k$:
\begin{equation}
S^{-1}\mathbf x-S^{-1}A^{-1}\mathbf x=\mathbf k .
\end{equation}
Multiply from the left by $S$. The column $\mathbf t=S\mathbf k$ is a translation vector of crystal 1, and
\begin{equation}
M\mathbf x=\mathbf t,\qquad M=I-A^{-1}.
\label{eq:O}
\end{equation}
This is the O-lattice equation. Each step can be reversed, so a solution of \eqref{eq:O} for any lattice vector $\mathbf t$ is an O-point.

\subsection*{3. The volume of an O-cell}

Suppose first that $\det M\neq0$. Then each $\mathbf t$ gives one O-point,
\begin{equation}
\mathbf x=M^{-1}S\mathbf k .
\end{equation}

\textbf{Predict.} The integers $\mathbf k$ run over all triples. What shape does the set of O-points have, and what is its cell volume?

The set is a lattice whose primitive vectors are the columns of $M^{-1}S$. Determinants multiply, so
\begin{equation}
V_{\mathrm O}=|\det(M^{-1}S)|=\frac{V}{|\det(I-A^{-1})|}.
\label{eq:VO}
\end{equation}
A small determinant means a large O-cell.

\subsection*{4. When O-lines replace O-points}

To see when the determinant vanishes, factor $M$:
\begin{equation}
I-A^{-1}=A^{-1}(A-I),\qquad
\det M=\frac{\det(A-I)}{\det A}.
\label{eq:factor}
\end{equation}
Since $A$ is invertible, $\det M=0$ holds if and only if $\det(A-I)=0$. In that case there is a nonzero vector $\mathbf v$ with $A\mathbf v=\mathbf v$. The map changes neither its length nor its direction, and $\mathbf v$ spans an \emph{invariant line}.

\textbf{Predict.} If $\mathbf x_0$ solves $M\mathbf x=\mathbf t$, what can be added to it without spoiling the equation?

Any multiple of $\mathbf v$ can be added, because $M\mathbf v=A^{-1}(A-I)\mathbf v=\mathbf 0$. If the null space of $M$ has dimension one, the full solution for that $\mathbf t$ is the line
\begin{equation}
\mathbf x=\mathbf x_0+s\,\mathbf v,\qquad s\ \text{real}.
\label{eq:line}
\end{equation}
This is an O-line.

There is a condition on $\mathbf t$. A solution $\mathbf x_0$ exists if and only if $\mathbf t$ lies in the column space of $M$, which is now a plane. The lattice vectors of crystal 1 span three dimensions, so some of them lie outside this plane and give no O-point. The vector $\mathbf t=\mathbf 0$ lies inside it and gives the O-line through the origin. Thus $\det(A-I)=0$ secures an invariant line, while further O-lines belong to those $\mathbf t$ that lie in the column space.

\subsection*{5. A stretch followed by a rotation}

Now specify $A$. First stretch crystal 1 by factors $a$, $b$, $c$ along $\mathbf e_1$, $\mathbf e_2$, $\mathbf e_3$. Then rotate by $\theta$ about $\mathbf e_3$, counted positive from $\mathbf e_1$ towards $\mathbf e_2$, with $-\pi<\theta\le\pi$. The premises are
\begin{equation}
a>1>b>0,\qquad c>0,\qquad c\neq1 .
\end{equation}
The stretch acts first, so it stands on the right of the product:
\begin{equation}
A=
\begin{pmatrix}\cos\theta&-\sin\theta&0\\ \sin\theta&\cos\theta&0\\0&0&1\end{pmatrix}
\begin{pmatrix}a&0&0\\0&b&0\\0&0&c\end{pmatrix}
=
\begin{pmatrix}a\cos\theta&-b\sin\theta&0\\ a\sin\theta&b\cos\theta&0\\0&0&c\end{pmatrix}.
\label{eq:A}
\end{equation}

\textbf{Predict.} Subtract $I$ and take the determinant. Which factor comes from the third axis?

The third axis contributes $c-1$. The in-plane block contributes
\begin{align}
&(a\cos\theta-1)(b\cos\theta-1)+ab\sin^2\theta \notag\\
&\qquad=ab(\cos^2\theta+\sin^2\theta)-(a+b)\cos\theta+1 \notag\\
&\qquad=1+ab-(a+b)\cos\theta .
\end{align}
Together,
\begin{equation}
\det(A-I)=(c-1)\left[1+ab-(a+b)\cos\theta\right].
\label{eq:det}
\end{equation}
Because $c\neq1$, the determinant vanishes if and only if the bracket does. The invariant-line condition is therefore
\begin{equation}
\boxed{\;\cos\theta_*=\frac{1+ab}{a+b}\;}
\label{eq:star}
\end{equation}
The cosine is even, so the solutions are $\theta=\pm\theta_*$. We take $\theta_*>0$ below.

If $c$ were 1, the factor $c-1$ would vanish at every angle and $\mathbf e_3$ itself would be invariant. This is why the premise $c\neq1$ is needed for the condition on $\theta$.

\subsection*{6. Does such an angle exist?}

A cosine cannot exceed 1.

\textbf{Predict.} Which premise keeps the right-hand side of \eqref{eq:star} below 1?

Subtract it from 1 and factor the numerator:
\begin{equation}
1-\frac{1+ab}{a+b}=\frac{a+b-1-ab}{a+b}=\frac{(a-1)(1-b)}{a+b}.
\label{eq:gap}
\end{equation}
With $a>1>b$ both brackets are positive, so the right-hand side of \eqref{eq:star} is below 1. It is also positive, and hence $0<\theta_*<\pi/2$. If both in-plane stretches exceeded 1, or both lay between 0 and 1, the difference in \eqref{eq:gap} would be negative and no rotation about $\mathbf e_3$ could satisfy the condition. A nonzero $\theta_*$ requires a positive difference, so one in-plane direction must grow and the other must shrink.

Inserting \eqref{eq:det} into \eqref{eq:factor} and \eqref{eq:VO}, with $\det A=abc$, gives the O-cell volume at other angles:
\begin{equation}
V_{\mathrm O}(\theta)=\frac{abc\,V}{|c-1|\,(a+b)\,|\cos\theta-\cos\theta_*|}.
\label{eq:VOtheta}
\end{equation}
As $\theta$ rises from 0 towards $\theta_*$, the difference of cosines falls to zero and the O-cell grows without bound.

\subsection*{7. The direction of the invariant line}

Lengths narrow the in-plane line to two candidates, and the sense of rotation selects one. A rotation preserves length, so a vector that ends unchanged must already keep its length under the stretch. Write a unit vector in the plane as $(\cos\varphi,\sin\varphi,0)$ and require
\begin{equation}
a^2\cos^2\varphi+b^2\sin^2\varphi=1=\cos^2\varphi+\sin^2\varphi .
\end{equation}
Collecting terms gives $(a^2-1)\cos^2\varphi=(1-b^2)\sin^2\varphi$, so
\begin{equation}
\tan^2\varphi=\frac{a^2-1}{1-b^2}.
\label{eq:phi}
\end{equation}

\textbf{Predict.} The stretch lengthens the $\mathbf e_1$ component and shortens the $\mathbf e_2$ component. For $0<\varphi<\pi/2$, which way does it turn the vector, and which sign of $\theta$ brings it back?

It turns the vector towards $\mathbf e_1$, so a positive $\theta$ brings it back. For $\theta=+\theta_*$ the candidate is therefore
\begin{equation}
\mathbf v=\begin{pmatrix}\sqrt{1-b^2}\\ \sqrt{a^2-1}\\0\end{pmatrix}.
\label{eq:v}
\end{equation}
To verify it we need the sine. From \eqref{eq:star},
\begin{equation}
(a+b)^2-(1+ab)^2=a^2+b^2-1-a^2b^2=(a^2-1)(1-b^2),
\end{equation}
and hence
\begin{equation}
\sin\theta_*=\frac{\sqrt{(a^2-1)(1-b^2)}}{a+b}.
\end{equation}
The first component of $A\mathbf v$ is
\begin{equation}
\sqrt{1-b^2}\;\frac{a(1+ab)-b(a^2-1)}{a+b}
=\sqrt{1-b^2}\;\frac{a+b}{a+b}=\sqrt{1-b^2}.
\end{equation}
The second is
\begin{equation}
\sqrt{a^2-1}\;\frac{a(1-b^2)+b(1+ab)}{a+b}
=\sqrt{a^2-1}\;\frac{a+b}{a+b}=\sqrt{a^2-1}.
\end{equation}
So $A\mathbf v=\mathbf v$, as required.

Is this the whole null space of $A-I$? The third row of $(A-I)\mathbf x=\mathbf0$ reads $(c-1)x_3=0$, which forces $x_3=0$. The in-plane block has zero determinant but contains the nonzero entry $a\sin\theta_*$, so its rank is one. The null space is thus one-dimensional, and \eqref{eq:line} does describe lines.

\subsection*{8. A row of parallel O-lines}

Suppose crystal 1 has a shortest lattice vector of length $p$ along the rotation axis, and choose $\mathbf t=np\,\mathbf e_3$ with integer $n$.

\textbf{Predict.} Is this $\mathbf t$ in the column space of $M$?

Yes. Equation \eqref{eq:A} gives $A\mathbf e_3=c\,\mathbf e_3$, so $M\mathbf e_3=(1-1/c)\mathbf e_3$, and the factor is nonzero. The solutions are
\begin{equation}
\mathbf x=s\,\mathbf v+\frac{c}{c-1}\,np\,\mathbf e_3 .
\label{eq:row}
\end{equation}
These O-lines are parallel to $\mathbf v$. Since $\mathbf v$ is perpendicular to $\mathbf e_3$, neighbouring members of this row are separated by
\begin{equation}
d=\frac{c\,p}{|c-1|}.
\label{eq:d}
\end{equation}

\subsection*{9. Illustration: chromium laths in a nickel contact film}

Consider a model contact film of nickel that contains chromium laths. Nickel is listed as fcc (compiled by D. N. Blaschke). The laths are assumed to be bcc. The cubic lattice parameters are also assumed: $\ell_1=$ 0.35 nm for the matrix and $\ell_2=$ 0.29 nm for the laths. The results below belong to this model.

Choose the frame along matrix directions:
\begin{equation}
\mathbf e_1\parallel[110],\qquad \mathbf e_2\parallel[001],\qquad \mathbf e_3\parallel[1\bar10].
\end{equation}
With $p=\ell_1/\sqrt2$, three primitive vectors of the fcc lattice are
\begin{equation}
(p,0,0),\qquad(0,0,p),\qquad\tfrac12(p,\ell_1,p).
\end{equation}
Their cell volume is $V=p^2\ell_1/2=\ell_1^3/4$.

\textbf{Predict.} Which stretches turn these vectors into primitive vectors of a bcc lattice with parameter $\ell_2$?

The targets are $(\ell_2,0,0)$, $(0,0,\ell_2)$ and $\tfrac12(\ell_2,\ell_2,\ell_2)$. Comparing components gives
\begin{equation}
a=c=\frac{\sqrt2\,\ell_2}{\ell_1},\qquad b=\frac{\ell_2}{\ell_1}.
\end{equation}
The values are $a=c=$ 1.172 and $b=$ 0.8286. They satisfy $a>1>b$ and $c\neq1$, so every premise of Section 5 is met.

\textbf{The rotation.} Equation \eqref{eq:star} gives $\cos\theta_*=$ 0.9853, or $\theta_*=$ 9.84 degrees about $[1\bar10]$.

\textbf{The line.} Equation \eqref{eq:phi} gives $\varphi=$ 47.5 degrees, measured from $[110]$ towards $[001]$ in the matrix. If the long axis of a lath passes through the origin along this direction, the map leaves every point of that axis in place, so the mismatch along it is zero.

\textbf{The approach to degeneracy.} Without rotation, \eqref{eq:VOtheta} gives an O-cell of 2.41 nm$^3$. At nine tenths of $\theta_*$ the cell has grown to 12.7 nm$^3$. At $\theta_*$ the volume diverges and O-lines replace the lattice of O-points.

\textbf{The spacing.} The shortest matrix lattice vector along $[1\bar10]$ has length $p=$ 0.247 nm. By \eqref{eq:d}, the row of O-lines with $\mathbf t=np\,\mathbf e_3$ has the spacing $d=$ 1.69 nm along the rotation axis.